# Choosing the Strain Amplitude When Fitting Elastic Constants: a program that tests the result

```python
# RESULT UNDER TEST
# A symmetric polynomial fit of even degree p to energies at strains h*x_j has
# curvature bias b*h**p and noise kappa*s/h**2. Its RMS error is smallest at
#     h = (2*kappa**2*s**2/(p*b**2))**(1/(2*p+4)).
# s: standard deviation of one energy; kappa: norm of the fit weights;
# b: next even energy derivative times a factor fixed by the nodes x_j.
# Model: CsCl-type crystal, two orbitals and two electrons per cell, mean field.
# m is the electron number on the lower site minus that on the upper site.
# Energies are in hartree per cell, lengths in bohr, strains are Lagrangian.
import numpy as np
from math import factorial
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

LEVEL, CHARGING, HOP = 0.2, 0.1, 0.04
HOP_DECAY, REPULSION, REP_DECAY, R0 = 3.0, 0.004, 12.0, 5.0
LOOSE, TIGHT, RUNS, PILOT = 1e-2, 1e-3, 3000, 0.08
rng = np.random.default_rng(12345)
LINES = 0.5 * np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [1, -1, -1]])
PATHS = {"uniaxial": np.diag([1.0, 0.0, 0.0]),
         "hydrostatic": np.eye(3),
         "shear": np.array([[0, 0, 0], [0, 0, 0.5], [0, 0.5, 0]])}


def phase_table(n):
    # Inversion symmetry allows half of the first axis to be omitted.
    k = 2 * np.pi * (np.arange(n) + 0.5) / n
    grid = np.meshgrid(k[:n // 2], k, k, indexing="ij")
    points = np.stack([g.ravel() for g in grid], axis=1)
    return 2 * np.cos(points @ LINES.T)


MESH, FINE_MESH = 10, 20
TABLES = {n: phase_table(n) for n in (MESH, FINE_MESH)}


def pair(r):
    return REPULSION * np.exp(-REP_DECAY * (r / R0 - 1))


def crystal(strain, a, mesh=MESH):
    metric = np.eye(3) + 2 * strain
    near = a * np.sqrt(np.einsum("ij,jk,ik->i", LINES, metric, LINES))
    second = a * np.sqrt(np.diag(metric))
    hopping = HOP * np.exp(-HOP_DECAY * (near / R0 - 1))
    coupling = TABLES[mesh] @ hopping
    return coupling**2, 2 * pair(near).sum() + 2 * pair(second).sum()


def scf(coupling2, start, mixing, tolerance):
    m = np.array(start, dtype=float)
    mixing = np.array(mixing, dtype=float)
    energy, m_final = np.empty(len(m)), np.empty(len(m))
    active = np.arange(len(m))
    for _ in range(500):
        half_gap = LEVEL - CHARGING * m[active] / 2
        root = np.sqrt(half_gap[:, None]**2 + coupling2)
        m_out = 2 * half_gap * np.mean(1 / root, axis=1)
        residual = m_out - m[active]
        done = np.abs(residual) < tolerance
        if done.any():
            index, mo = active[done], m_out[done]
            bond = -2 * np.mean(coupling2 / root[done], axis=1)
            energy[index] = bond - LEVEL * mo + CHARGING * mo**2 / 4
            m_final[index] = mo
        m[active] += mixing[active] * residual
        active = active[~done]
        if len(active) == 0:
            return energy, m_final
    raise RuntimeError("self-consistency cycle did not converge")


def converged(strain, a, mesh=MESH):
    coupling2, repulsion = crystal(strain, a, mesh)
    energy, m = scf(coupling2, [1.6], [0.8], 1e-11)
    return energy[0] + repulsion, m[0]


lattice = minimize_scalar(lambda a: converged(np.zeros((3, 3)), a)[0],
                          bounds=(5.2, 7.0), method="bounded",
                          options={"xatol": 1e-9}).x
volume = lattice**3
energy0, m0 = converged(np.zeros((3, 3)), lattice)


def noisy(path, delta, runs=RUNS, tolerance=LOOSE):
    coupling2, repulsion = crystal(delta * PATHS[path], lattice)
    start, mixing = rng.uniform(1, 2, runs), rng.uniform(0.2, 0.5, runs)
    return scf(coupling2, start, mixing, tolerance)[0] + repulsion


def derivatives(matrix, mesh=MESH):
    # Interpolation of tightly converged energies at Chebyshev nodes.
    reach, order = 0.08, 12
    x = np.cos(np.pi * np.arange(order + 1) / order)
    x[order // 2] = 0.0
    e = np.array([converged(reach * t * matrix, lattice, mesh)[0] for t in x])
    c = np.linalg.solve(np.vander(x, increasing=True), e - energy0)
    return np.array([c[n] * factorial(n) / reach**n for n in range(7)])


def design(x, degree):
    x = np.array(x, dtype=float)
    w = 2 * np.linalg.pinv(np.vander(x, degree + 1, increasing=True))[2]
    even = np.stack([x**n for n in range(0, degree + 1, 2)], axis=1)
    assert np.allclose(w, 2 * np.linalg.pinv(even)[1], atol=1e-10)
    factor = w @ x**(degree + 2) / factorial(degree + 2)
    return x, w, factor, np.linalg.norm(w)


def best_amplitude(b, p, kappa, s):
    return (2 * kappa**2 * s**2 / (p * b**2))**(1 / (2 * p + 4))


def predicted_rms(b, p, kappa, s, h):
    return np.sqrt((b * h**p)**2 + (kappa * s / h**2)**2)


def estimates(path, x, w, h, runs=RUNS, tolerance=LOOSE):
    return sum(wj * noisy(path, h * xj, runs, tolerance)
               for xj, wj in zip(x, w)) / h**2


def rms(values):
    return np.sqrt(np.mean(values**2))


# Reference derivatives and independent elastic check.
ref = {name: derivatives(matrix) for name, matrix in PATHS.items()}
C11 = ref["uniaxial"][2] / volume
C12 = (ref["hydrostatic"][2] / volume - 3 * C11) / 6
C44 = ref["shear"][2] / volume
decay = REP_DECAY * lattice / R0
closed_difference = 2 * pair(lattice) * (decay**2 + decay) / volume
assert abs((C11 - C12) / closed_difference - 1) < 1e-5
assert C11 > C12 and C11 + 2 * C12 > 0 and C44 > 0

x3, w3, factor3, kappa3 = design([-1, 0, 1], 2)
x5, w5, factor5, kappa5 = design([-1, -0.5, 0, 0.5, 1], 4)
assert np.isclose(factor3, 1 / 12) and np.isclose(kappa3**2, 6)
assert np.isclose(factor5, -1 / 1440)

# Noise of unfinished self-consistency cycles.
error_loose = noisy("uniaxial", 0.0) - energy0
error_tight = noisy("uniaxial", 0.0, tolerance=TIGHT) - energy0
assert min(error_loose.min(), error_tight.min()) > -1e-13
s, mean_error, s_tight = error_loose.std(), error_loose.mean(), error_tight.std()
assert 0.005 < s_tight / s < 0.02  # tenfold residual, hundredfold energy error

b3 = {name: factor3 * d[4] for name, d in ref.items()}
h3 = {name: best_amplitude(b, 2, kappa3, s) for name, b in b3.items()}
b5 = factor5 * ref["uniaxial"][6]
h5 = best_amplitude(b5, 4, kappa5, s)
for b, p, kappa, h in ((b3["uniaxial"], 2, kappa3, h3["uniaxial"]),
                       (b5, 4, kappa5, h5)):
    found = minimize_scalar(
        lambda z: np.log(predicted_rms(b, p, kappa, s, np.exp(z))),
        bounds=(np.log(h / 5), np.log(h * 5)), method="bounded",
        options={"xatol": 1e-8}).x
    assert abs(np.exp(found) / h - 1) < 1e-4

# Actual distribution of fitted curvatures at several amplitudes.
hu, A2 = h3["uniaxial"], ref["uniaxial"][2]
multipliers = np.array([0.5, 0.7, 1.0, 1.4, 2.0])
scan = []
for multiple in multipliers:
    h = multiple * hu
    sample = estimates("uniaxial", x3, w3, h)
    scan.append((h, predicted_rms(b3["uniaxial"], 2, kappa3, s, h),
                 rms(sample - A2)))
    assert abs(scan[-1][2] / scan[-1][1] - 1) < 0.12
    if multiple == 1.0:
        sample_u = sample
assert np.argmin([row[2] for row in scan]) == 2
noise_u = kappa3 * s / hu**2
assert abs(sample_u.mean() - A2 - b3["uniaxial"] * hu**2) < 0.2 * noise_u

# Converging only the unstrained energy creates a false curvature.
uneven = (noisy("uniaxial", hu) + noisy("uniaxial", -hu) - 2 * energy0) / hu**2
false_measured = uneven.mean() - A2 - b3["uniaxial"] * hu**2
false_predicted = 2 * mean_error / hu**2
assert abs(false_measured / false_predicted - 1) < 0.15

# A parabola through three one-sided points retains the third derivative.
side = [converged(n * hu * PATHS["uniaxial"], lattice)[0] for n in range(3)]
one_sided = (side[2] - 2 * side[1] + side[0]) / hu**2 - A2
one_sided_formula = ref["uniaxial"][3] * hu + 7 * ref["uniaxial"][4] * hu**2 / 12
assert abs(one_sided / one_sided_formula - 1) < 0.05

# Other paths and propagation to C12.
sample_h = estimates("hydrostatic", x3, w3, h3["hydrostatic"])
sample_s = estimates("shear", x3, w3, h3["shear"])
for name, sample in (("hydrostatic", sample_h), ("shear", sample_s)):
    expected = predicted_rms(b3[name], 2, kappa3, s, h3[name])
    assert abs(rms(sample - ref[name][2]) / expected - 1) < 0.12


def c12_rms(b_u, b_h, h_u, h_h, noise):
    bias = (b_h * h_h**2 - 3 * b_u * h_u**2) / 6
    scatter = kappa3 * noise * np.sqrt(h_h**-4 + 9 * h_u**-4) / 6
    return np.hypot(bias, scatter) / volume


c12_expected = c12_rms(b3["uniaxial"], b3["hydrostatic"], hu,
                       h3["hydrostatic"], s)
c12_measured = rms((sample_h - 3 * sample_u) / 6 / volume - C12)
assert abs(c12_measured / c12_expected - 1) < 0.12

# Higher fit degree and tighter convergence.
rms5 = predicted_rms(b5, 4, kappa5, s, h5)
rms5_measured = rms(estimates("uniaxial", x5, w5, h5) - A2)
assert abs(rms5_measured / rms5 - 1) < 0.15
h_tight = best_amplitude(b3["uniaxial"], 2, kappa3, s_tight)
tight_results = []
for h in (hu, h_tight):
    expected = predicted_rms(b3["uniaxial"], 2, kappa3, s_tight, h)
    measured = rms(estimates("uniaxial", x3, w3, h, tolerance=TIGHT) - A2)
    assert abs(measured / expected - 1) < 0.12
    tight_results.append(measured)

# A smooth mesh error changes the curve itself.
fine_A2 = derivatives(PATHS["uniaxial"], FINE_MESH)[2]
mesh_change = A2 / fine_A2 - 1
assert abs(mesh_change) < 0.05

# One complete low-cost application, using only noisy energies for its choices.
repeats = 20
s_pilot = noisy("uniaxial", 0.0, repeats).std(ddof=1)
chosen, pilot_b, curvature = {}, {}, {}
for name in PATHS:
    values = [noisy(name, PILOT * x, 1)[0] for x in x5]
    fourth = 24 * np.polyfit(x5, values, 4)[0] / PILOT**4
    pilot_b[name] = factor3 * fourth
    chosen[name] = best_amplitude(pilot_b[name], 2, kappa3, s_pilot)
    assert 0.8 < chosen[name] / h3[name] < 1.25
    curvature[name] = estimates(name, x3, w3, chosen[name], 1)[0]
fit11 = curvature["uniaxial"] / volume
fit12 = (curvature["hydrostatic"] / volume - 3 * fit11) / 6
fit44 = curvature["shear"] / volume
expect11, expect44 = [predicted_rms(pilot_b[n], 2, kappa3, s_pilot, chosen[n])
                      / volume for n in ("uniaxial", "shear")]
expect12 = c12_rms(pilot_b["uniaxial"], pilot_b["hydrostatic"],
                   chosen["uniaxial"], chosen["hydrostatic"], s_pilot)
final = (("C11", fit11, C11, expect11), ("C12", fit12, C12, expect12),
         ("C44", fit44, C44, expect44))
for name, fitted, exact, expected in final:
    assert abs(fitted - exact) < 4 * expected

GPA = (physical_constants["Hartree energy"][0]
       / physical_constants["Bohr radius"][0]**3 / 1e9)
print(f"level {LEVEL}, charging {CHARGING}, hopping {HOP}, repulsion {REPULSION} Ha")
print(f"decays: hopping {HOP_DECAY}, repulsion {REP_DECAY}; R0 {R0} bohr")
print(f"k-mesh {MESH} per axis; runs per sample {RUNS}")
print(f"lattice constant {lattice:.6f} bohr; cell volume {volume:.4f} bohr^3")
print(f"site electron difference {m0:.5f}; gap {2*LEVEL-CHARGING*m0:.5f} Ha")
print(f"C11-C12: fit {C11-C12:.8e}, closed form {closed_difference:.8e} Ha/bohr^3")
print(f"residual limits: loose {LOOSE:.0e}, tight {TIGHT:.0e} electrons")
print(f"loose energy error: mean {mean_error:.4e}, s {s:.4e} Ha")
print(f"tight energy error: s {s_tight:.4e} Ha; s ratio {s_tight/s:.5f}")
print(f"kappa: three-point {kappa3:.5f}, five-point {kappa5:.5f}")
for name in PATHS:
    d = ref[name]
    print(f"{name}: A2 {d[2]:.6f}, A3 {d[3]:.4f}, A4 {d[4]:.3f} Ha/cell")
    print(f"{name}: best three-point amplitude {h3[name]:.6f}")
print("uniaxial scan: amplitude, predicted RMS, measured RMS (Ha/cell)")
for h, expected, measured in scan:
    print(f"  {h:.6f}  {expected:.4e}  {measured:.4e}")
print(f"at best h: bias {b3['uniaxial']*hu**2:.4e}, noise {noise_u:.4e} Ha/cell")
print(f"one-sided bias: {one_sided:.4e}, formula {one_sided_formula:.4e} Ha/cell")
print(f"false curvature: {false_measured:.4e}, formula {false_predicted:.4e} Ha/cell")
print(f"uniaxial A6 {ref['uniaxial'][6]:.1f} Ha/cell; five-point best h {h5:.6f}")
print(f"five-point RMS: predicted {rms5:.4e}, measured {rms5_measured:.4e} Ha/cell")
print(f"tight SCF, old h {hu:.6f}: measured RMS {tight_results[0]:.4e} Ha/cell")
print(f"tight SCF, new h {h_tight:.6f}: measured RMS {tight_results[1]:.4e} Ha/cell")
print(f"C12 RMS: predicted {c12_expected:.4e}, measured {c12_measured:.4e} Ha/bohr^3")
print(f"C11 mesh error at fixed lattice constant against {FINE_MESH} per axis: {100*mesh_change:.5f} percent")
print(f"pilot: reach {PILOT}, repeats {repeats}, s {s_pilot:.4e} Ha")
for name in PATHS:
    print(f"pilot {name}: A4 {pilot_b[name]/factor3:.3f} Ha/cell, h {chosen[name]:.6f}")
for name, fitted, exact, expected in final:
    print(f"{name}: fitted {fitted:.6e}, reference {exact:.6e} Ha/bohr^3")
    print(f"{name}: fitted {fitted*GPA:.3f}, reference {exact*GPA:.3f} GPa")
    print(f"{name}: error {fitted-exact:.3e}, predicted RMS {expected:.3e} Ha/bohr^3")
print("done: every assertion held")
```

Output:

```
level 0.2, charging 0.1, hopping 0.04, repulsion 0.004 Ha
decays: hopping 3.0, repulsion 12.0; R0 5.0 bohr
k-mesh 10 per axis; runs per sample 3000
lattice constant 5.919893 bohr; cell volume 207.4634 bohr^3
site electron difference 1.66141; gap 0.23386 Ha
C11-C12: fit 9.16067542e-04, closed form 9.16067541e-04 Ha/bohr^3
residual limits: loose 1e-02, tight 1e-03 electrons
loose energy error: mean 2.0545e-07, s 6.8034e-08 Ha
tight energy error: s 6.7462e-10 Ha; s ratio 0.00992
kappa: three-point 2.44949, five-point 12.53440
uniaxial: A2 0.432698, A3 -4.7889, A4 63.644 Ha/cell
uniaxial: best three-point amplitude 0.013314
hydrostatic: A2 2.753979, A3 -55.0721, A4 956.634 Ha/cell
hydrostatic: best three-point amplitude 0.006762
shear: A2 0.124025, A3 -0.0000, A4 9.962 Ha/cell
shear: best three-point amplitude 0.021167
uniaxial scan: amplitude, predicted RMS, measured RMS (Ha/cell)
  0.006657  3.7679e-03  3.8339e-03
  0.009320  1.9732e-03  2.0170e-03
  0.013314  1.3295e-03  1.3284e-03
  0.018639  1.9041e-03  1.9054e-03
  0.026628  3.7679e-03  3.7972e-03
at best h: bias 9.4013e-04, noise 9.4013e-04 Ha/cell
one-sided bias: -5.7751e-02, formula -5.7177e-02 Ha/cell
false curvature: 2.3266e-03, formula 2.3181e-03 Ha/cell
uniaxial A6 20225.1 Ha/cell; five-point best h 0.059174
five-point RMS: predicted 2.9827e-04, measured 3.0328e-04 Ha/cell
tight SCF, old h 0.013314: measured RMS 9.4213e-04 Ha/cell
tight SCF, new h 0.004201: measured RMS 1.3308e-04 Ha/cell
C12 RMS: predicted 3.7612e-06, measured 3.8850e-06 Ha/bohr^3
C11 mesh error at fixed lattice constant against 20 per axis: -0.00918 percent
pilot: reach 0.08, repeats 20, s 6.0815e-08 Ha
pilot uniaxial: A4 69.217 Ha/cell, h 0.012677
pilot hydrostatic: A4 1044.524 Ha/cell, h 0.006432
pilot shear: A4 10.317 Ha/cell, h 0.020403
C11: fitted 2.092013e-03, reference 2.085659e-03 Ha/bohr^3
C11: fitted 61.549, reference 61.362 GPa
C11: error 6.354e-06, predicted RMS 6.319e-06 Ha/bohr^3
C12: fitted 1.169150e-03, reference 1.169592e-03 Ha/bohr^3
C12: fitted 34.398, reference 34.411 GPa
C12: error -4.418e-07, predicted RMS 3.714e-06 Ha/bohr^3
C44: fitted 5.967681e-04, reference 5.978154e-04 Ha/bohr^3
C44: fitted 17.558, reference 17.588 GPa
C44: error -1.047e-06, predicted RMS 2.439e-06 Ha/bohr^3
done: every assertion held
```
